**Early copper flux through a slab barrier**

For an initially empty slab of thickness $L$ and diffusivity $D$, with concentration $C$ held at the source face and zero at the exit, the early outward flux at time $t$ is $J_1=2C\sqrt{D/(\pi t)}\,\exp[-L^2/(4Dt)]$. The program asserts that this law agrees with a finite-volume solution of the diffusion equation at three early times, and that the full image sum agrees with that solution at two later times and with the sine series at three times. It also asserts the doubling of the flux by the sink, the bounds on the error of the early law, the position and height of its false maximum, the released amount and the apparent activation energy. For a 10 nm barrier at 773 K with illustrative parameters, which are not measured values for a real barrier material, the output gives $1.48\times10^{7}$ cm$^{-2}$ s$^{-1}$ after 600 s, about 2% of the steady flux. The early law falls 1% short at $Dt/L^2=0.434$. If 1% of the area has ten times the diffusivity, in regions wide enough to act as independent slabs, the mean flux rises by a factor of 5.9. Narrow paths such as grain boundaries add much less for the same area, because they lose copper sideways. A temperature 10 K higher raises it by a factor of 4.3.

## Numerical verification

```python
"""
Early copper flux through a slab barrier.

Result under test: a slab 0 < x < L, empty at t = 0, has concentration C at
x = 0 and zero at x = L for t > 0. The flux leaving at x = L is
    J = 2 C sqrt(D/(pi t)) * sum over m >= 0 of exp(-(2m+1)^2 L^2/(4 D t)),
and its first term is the early-time law.
D: diffusivity, t: time, L: thickness, C: source concentration.
Reduced quantities: tau = D t / L^2, and flux in units of D C / L.
exit_number = k L / D for an exit face with transfer velocity k
(infinite for a perfect sink).
"""
import numpy as np
import mpmath as mp
from scipy.constants import k as boltzmann, e as charge
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc


def early_flux(tau):
    return 2 / np.sqrt(np.pi * tau) * np.exp(-1 / (4 * tau))


def image_flux(tau):
    odd = 2 * np.arange(60) + 1
    return 2 / np.sqrt(np.pi * tau) * np.sum(np.exp(-odd**2 / (4 * tau)))


def sine_flux(tau):
    """Flux from the sine eigenfunctions of the slab."""
    n = np.arange(1, 401)
    return 1 + 2 * np.sum((-1.0)**n * np.exp(-(n * np.pi)**2 * tau))


def early_release(tau):
    """Time integral of the early flux, in units of C L."""
    z = 1 / (2 * np.sqrt(tau))
    return 4 * np.sqrt(tau) * (np.exp(-z*z) / np.sqrt(np.pi) - z * erfc(z))


def face_fluxes(tau, cells, length=1.0, exit_number=np.inf):
    """Finite-volume solution of the diffusion problem; flux at all faces."""
    h = length / cells
    g = np.full(cells + 1, 1 / h)
    g[0] = 2 / h
    g[-1] = 1 / (h / 2 + 1 / exit_number)
    rates, modes = eigh_tridiagonal((g[:-1] + g[1:]) / h, -g[1:-1] / h)
    source = np.zeros(cells)
    source[0] = g[0] / h
    growth = -np.expm1(-rates * tau) / rates
    c = modes @ (growth * (modes.T @ source))
    padded = np.concatenate(([1.0], c, [0.0]))
    return g * (padded[:-1] - padded[1:])


def solved_flux(tau, exit_number=np.inf):
    """Exit flux with the leading grid error removed by extrapolation."""
    coarse = face_fluxes(tau, 300, exit_number=exit_number)[-1]
    fine = face_fluxes(tau, 600, exit_number=exit_number)[-1]
    return (4 * fine - coarse) / 3


def hopping_flux(tau, hops):
    """Exit flux for atoms hopping between planes 0, 1, ..., hops."""
    size = hops - 1
    rates, modes = eigh_tridiagonal(np.full(size, 2.0 * hops**2),
                                    np.full(size - 1, -1.0 * hops**2))
    steady = 1 - np.arange(1, hops) / hops
    c = steady - modes @ (np.exp(-rates * tau) * (modes.T @ steady))
    return hops * c[-1]


def laplace_exit_flux(tau, exit_number):
    """Exit flux by numerical inversion of the Laplace-domain solution."""
    def transform(s):
        p = mp.sqrt(s)
        return exit_number / (s * (mp.cosh(p)
                                   + exit_number * mp.sinh(p) / p))
    return float(mp.invertlaplace(transform, tau, method='talbot'))


# Example inputs: illustrative values, not data for a real barrier material
thickness_nm = 10.0
temperature = 773.0
prefactor = 1e-7          # cm^2/s
barrier_energy = 1.4      # eV
source_conc = 1e19        # cm^-3
anneal_time = 600.0       # s
hops = 33                 # equal hops across the slab in the hopping model
fast_fraction, fast_ratio = 0.01, 10.0
copper_density = 8.5e22   # cm^-3, rough
film_nm = 100.0
kB = boltzmann / charge   # eV/K
cm_per_nm = 1e-7
angstrom2_per_cm2 = 1e16


def diffusivity(T):
    return prefactor * np.exp(-barrier_energy / (kB * T))


def physical_flux(t, L_nm=thickness_nm, D=None):
    """Full image sum in cm^-2 s^-1."""
    D = diffusivity(temperature) if D is None else D
    L = L_nm * cm_per_nm
    return D * source_conc / L * image_flux(D * t / L**2)


D = diffusivity(temperature)
L = thickness_nm * cm_per_nm
diffusion_time = L**2 / D
steady = D * source_conc / L
tau = anneal_time / diffusion_time

# Diffusion equation solved on a grid against the image results
worst_early = 0.0
for value in (0.03, 0.05, 0.1):
    error = abs(early_flux(value) / solved_flux(value) - 1)
    worst_early = max(worst_early, error)
assert worst_early < 5e-4
for value in (0.3, 1.0):
    assert abs(image_flux(value) / solved_flux(value) - 1) < 5e-4
for value in (0.1, 0.5, 2.0):
    assert abs(image_flux(value) / sine_flux(value) - 1) < 1e-10

# The sink doubles the flux: same plane in a much longer medium
long_medium = face_fluxes(0.05, 1200, length=4.0)[300]
sink_ratio = solved_flux(0.05) / long_medium
assert abs(sink_ratio - 2) < 5e-3

# Bounds on the relative shortfall of the early law
for value in (0.5, 1.0, 2.0):
    r = np.exp(-2 / value)
    shortfall = sine_flux(value) / early_flux(value) - 1
    assert r < shortfall < r / (1 - r**2)
tau_one_percent_error = brentq(
    lambda x: sine_flux(x) / early_flux(x) - 1.01, 0.2, 1.0)
assert abs(tau_one_percent_error * np.log(100) / 2 - 1) < 1e-3

# False maximum of the early law
peak = minimize_scalar(lambda x: -early_flux(x), bounds=(0.1, 2.0),
                       method='bounded', options={'xatol': 1e-9})
assert abs(peak.x - 0.5) < 1e-5
assert abs(-peak.fun - np.sqrt(8 / (np.pi * np.e))) < 1e-9

# Released amount against quadrature of the sine series
for value in (tau, 0.1):
    released = quad(sine_flux, 1e-3, value, epsabs=1e-13, epsrel=1e-9,
                    limit=200)[0]
    assert abs(early_release(value) / released - 1) < 1e-6

# Apparent activation energy from the grid solution at two temperatures
log_flux = []
beta = []
for T in (temperature - 0.5, temperature + 0.5):
    D_T = diffusivity(T)
    log_flux.append(np.log(D_T * solved_flux(D_T * anneal_time / L**2)))
    beta.append(1 / (kB * T))
solved_energy = -(log_flux[1] - log_flux[0]) / (beta[1] - beta[0])
apparent_energy = barrier_energy * (0.5 + 1 / (4 * tau))
assert abs(solved_energy / apparent_energy - 1) < 5e-3

# Time at which the flux is one percent of its steady value
tau_onset = brentq(lambda x: early_flux(x) - 0.01, 0.01, 0.2)
assert abs(solved_flux(tau_onset) / 0.01 - 1) < 1e-3

# Effects outside the model
assert abs(hopping_flux(0.1, 600) / early_flux(0.1) - 1) < 2e-3
hop_factor = hopping_flux(tau, hops) / early_flux(tau)
exit_factor = solved_flux(tau, exit_number=hops) / early_flux(tau)
inverted = laplace_exit_flux(tau, hops) / early_flux(tau)
assert abs(exit_factor / inverted - 1) < 2e-3
base = physical_flux(anneal_time)
hot_factor = physical_flux(
    anneal_time, D=diffusivity(temperature + 10)) / base
thin_factor = physical_flux(anneal_time, L_nm=thickness_nm - 1) / base
fast_factor = (1 - fast_fraction) + fast_fraction * physical_flux(
    anneal_time, D=fast_ratio * D) / base

flux = steady * early_flux(tau)
release = source_conc * L * early_release(tau)
atoms_per_um2 = release * 1e-8

print("INPUTS (illustrative values)")
print(f"thickness L = {thickness_nm:.1f} nm")
print(f"temperature T = {temperature:.0f} K")
print(f"diffusivity prefactor D0 = {prefactor:.1e} cm^2/s")
print(f"activation energy E = {barrier_energy:.2f} eV")
print(f"source concentration C = {source_conc:.1e} cm^-3")
print(f"anneal time t = {anneal_time:.0f} s")
print("EXAMPLE")
print(f"kT = {kB * temperature:.5f} eV")
print(f"diffusivity D = {D:.3e} cm^2/s")
print(f"diffusion time L^2/D = {diffusion_time:.4e} s")
print(f"reduced time Dt/L^2 = {tau:.5f}")
print(f"exponent L^2/(4Dt) = {1 / (4 * tau):.4f}")
print(f"prefactor 2C sqrt(D/(pi t)) = "
      f"{2 * source_conc * np.sqrt(D / (np.pi * anneal_time)):.3e}"
      " cm^-2 s^-1")
print(f"early flux J1 = {flux:.3e} cm^-2 s^-1")
print(f"early flux J1 = {flux / angstrom2_per_cm2:.3e} angstrom^-2 s^-1")
print(f"steady flux DC/L = {steady:.3e} cm^-2 s^-1")
print(f"J1 / steady flux = {early_flux(tau):.5f}")
print(f"next-image ratio exp(-2L^2/(Dt)) = {np.exp(-2 / tau):.2e}")
print(f"released amount = {release:.3e} cm^-2")
print(f"released amount = {release / angstrom2_per_cm2:.3e} angstrom^-2")
print(f"apparent activation energy = {apparent_energy:.3f} eV")
print(f"same, from grid solution = {solved_energy:.3f} eV")
print(f"1% of steady flux: Dt/L^2 = {tau_onset:.5f}")
print(f"1% of steady flux: t = {tau_onset * diffusion_time:.1f} s")
print("TABLE: t (s), Dt/L^2, J1, full J (cm^-2 s^-1)")
for t in (300, 600, 1200, 2400, 4800, 9600, 19200):
    x = t / diffusion_time
    print(f"{t:6d} {x:8.4f} {steady * early_flux(x):.4e}"
          f" {physical_flux(t):.4e}")
print("LIMITS AND CHECKS")
print(f"J1 is 1% short at Dt/L^2 = {tau_one_percent_error:.4f}")
print(f"J1 is 1% short at t = "
      f"{tau_one_percent_error * diffusion_time:.0f} s")
print(f"J1 peaks at Dt/L^2 = {peak.x:.4f}")
print(f"peak J1 / steady flux = {-peak.fun:.4f}")
print(f"flux with sink / without sink = {sink_ratio:.4f}")
print(f"largest early-law error on grid = {worst_early:.1e}")
print("NEGLECTED EFFECTS (flux factor at the anneal time)")
print(f"hop length L/{hops} = {thickness_nm / hops:.3f} nm")
print(f"front decay length 2Dt/L = {2 * tau * thickness_nm:.3f} nm")
print(f"discrete hops: factor {hop_factor:.3f}")
print(f"exit velocity D/(hop length): factor {exit_factor:.3f}")
print(f"10 K hotter: factor {hot_factor:.2f}")
print(f"1 nm thinner: factor {thin_factor:.2f}")
print(f"wide fast regions, area share {fast_fraction:.2f}, D ratio "
      f"{fast_ratio:.0f}: factor {fast_factor:.2f}")
print(f"mean atoms released per square micrometre = {atoms_per_um2:.2f}")
print(f"relative counting scatter there = {1 / np.sqrt(atoms_per_um2):.2f}")
print(f"barrier capacity C L = {source_conc * L:.2e} cm^-2")
print(f"copper in {film_nm:.0f} nm film (rough) = "
      f"{copper_density * film_nm * cm_per_nm:.2e} cm^-2")
print("PASS")
```

Printed output:

```
INPUTS (illustrative values)
thickness L = 10.0 nm
temperature T = 773 K
diffusivity prefactor D0 = 1.0e-07 cm^2/s
activation energy E = 1.40 eV
source concentration C = 1.0e+19 cm^-3
anneal time t = 600 s
EXAMPLE
kT = 0.06661 eV
diffusivity D = 7.453e-17 cm^2/s
diffusion time L^2/D = 1.3417e+04 s
reduced time Dt/L^2 = 0.04472
exponent L^2/(4Dt) = 5.5906
prefactor 2C sqrt(D/(pi t)) = 3.977e+09 cm^-2 s^-1
early flux J1 = 1.484e+07 cm^-2 s^-1
early flux J1 = 1.484e-09 angstrom^-2 s^-1
steady flux DC/L = 7.453e+08 cm^-2 s^-1
J1 / steady flux = 0.01992
next-image ratio exp(-2L^2/(Dt)) = 3.77e-20
released amount = 1.288e+09 cm^-2
released amount = 1.288e-07 angstrom^-2
apparent activation energy = 8.527 eV
same, from grid solution = 8.527 eV
1% of steady flux: Dt/L^2 = 0.03942
1% of steady flux: t = 528.9 s
TABLE: t (s), Dt/L^2, J1, full J (cm^-2 s^-1)
   300   0.0224 7.8364e+04 7.8364e+04
   600   0.0447 1.4845e+07 1.4845e+07
  1200   0.0894 1.7181e+08 1.7181e+08
  2400   0.1789 4.9150e+08 4.9150e+08
  4800   0.3577 6.9904e+08 7.0165e+08
  9600   0.7155 7.0103e+08 7.4402e+08
 19200   1.4310 5.9033e+08 7.4530e+08
LIMITS AND CHECKS
J1 is 1% short at Dt/L^2 = 0.4343
J1 is 1% short at t = 5827 s
J1 peaks at Dt/L^2 = 0.5000
peak J1 / steady flux = 0.9679
flux with sink / without sink = 1.9996
largest early-law error on grid = 6.6e-09
NEGLECTED EFFECTS (flux factor at the anneal time)
hop length L/33 = 0.303 nm
front decay length 2Dt/L = 0.894 nm
discrete hops: factor 1.052
exit velocity D/(hop length): factor 0.743
10 K hotter: factor 4.26
1 nm thinner: factor 2.89
wide fast regions, area share 0.01, D ratio 10: factor 5.89
mean atoms released per square micrometre = 12.88
relative counting scatter there = 0.28
barrier capacity C L = 1.00e+13 cm^-2
copper in 100 nm film (rough) = 8.50e+17 cm^-2
PASS
```
